# Fourth-Power Resistivity of Graphene from Unscreened Acoustic Deformation Coupling: verification in Python

```python
"""
Result under test: graphene resistivity from unscreened deformation coupling
D*div(u) to longitudinal acoustic phonons, far below T_BG:
    rho = (2 pi^4/15) D^2 (kB T)^4 / (e^2 hbar^4 rho_m v_s^5 v_F^2 k_F^3)
D: deformation potential, rho_m: sheet mass density, v_s: sound velocity,
v_F: Dirac velocity, k_F = sqrt(pi n), kB T_BG = 2 hbar v_s k_F, z = T_BG/T.
Transverse phonons and the strain-induced gauge coupling are left out, so the
values are not the whole acoustic resistivity of real graphene.
SI units are used inside; printed numbers carry their own units.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import expit, zeta

hbar, kb, qe, eps0 = const.hbar, const.k, const.e, const.epsilon_0
pi = np.pi

# Rough typical values for graphene between HfO2 layers
density = 3e17
temperature = 10.0
deformation = 20 * qe
v_sound = 2.0e4
v_fermi = 1.0e6
lattice = 0.246e-9
cell_area = np.sqrt(3) / 2 * lattice**2
mass_density = 2 * 12.011 * const.atomic_mass / cell_area
kappa = 20.0


def fermi_k(n):
    return np.sqrt(pi * n)


def bg_temperature(n):
    return 2 * hbar * v_sound * fermi_k(n) / kb


def low_t_law(n, t):
    top = 2 * pi**4 / 15 * deformation**2 * (kb * t)**4
    bottom = (qe**2 * hbar**4 * mass_density * v_sound**5
              * v_fermi**2 * fermi_k(n)**3)
    return top / bottom


def bloch_integral(z, screen=0.0):
    """F(z); screen = q_TF/k_F divides the coupling by 1 + q_TF/q."""
    def integrand(y):
        root = np.sqrt(max(0.0, 1 - (y / z)**2))
        weight = y**4 * root / (4 * np.sinh(y / 2)**2)
        return weight / (1 + screen * z / (2 * y))**2
    value = quad(integrand, 0, min(z, 60.0), epsabs=0,
                 epsrel=1e-9, limit=300)[0]
    return value / z**4


def prefactor(n):
    return (8 * deformation**2 * fermi_k(n)
            / (qe**2 * mass_density * v_sound * v_fermi**2))


def boltzmann(z, step=0.25, half=30.0):
    """Energy-coupled Boltzmann equation on a mesh of (energy - mu)/kT.
    Returns the scaled resistivity, the mesh, tau, and the resistivity found
    if every energy is wrongly given its own independent relaxation time."""
    e = np.arange(-half, half + step / 2, step)
    w = e[None, :] - e[:, None]
    safe = np.where(np.abs(w) < 1e-12, 1.0, w)
    bose = np.where(np.abs(w) < 1e-12, 1.0, safe / np.expm1(safe))
    root = np.sqrt(np.clip(1 - (w / z)**2, 0, None))
    blocking = expit(e)[None, :] / expit(e)[:, None]
    rate = step / (4 * z**2) * blocking * bose * root
    cosine = 1 - 2 * (w / z)**2
    tau = np.linalg.solve(np.diag(rate.sum(axis=1)) - rate * cosine,
                          np.ones(len(e)))
    window = step * expit(e) * expit(-e)
    separate = 1 / (rate * (1 - cosine)).sum(axis=1)
    return (1 / np.sum(window * tau), e, tau,
            1 / np.sum(window * separate))


def direct_resistivity(n, t):
    """Golden-rule dissipation of a rigidly weighted Fermi circle with full
    energy and momentum conservation and explicit Dirac spinors."""
    kt, kf = kb * t, fermi_k(n)
    e = np.linspace(-35, 35, 281)
    de = e[1] - e[0]
    k = (kf + e * kt / (hbar * v_fermi))[:, None]
    dk = de * kt / (hbar * v_fermi)
    node, weight = np.polynomial.legendre.leggauss(200)
    y = 17.5 * (node + 1)
    q = (y * kt / (hbar * v_sound))[None, :]
    dq = (17.5 * weight * kt / (hbar * v_sound))[None, :]
    total = 0.0
    for sign in (1, -1):          # absorption, emission
        k_new = k + sign * v_sound / v_fermi * q
        cos_a = (k_new**2 - k**2 - q**2) / (2 * k * q)
        allowed = np.abs(cos_a) < 1
        sin_a = np.sqrt(np.where(allowed, 1 - cos_a**2, 1.0))
        ux, uy = (k + q * cos_a) / k_new, q * sin_a / k_new
        overlap = np.abs(1 + ux + 1j * uy)**2 / 4
        change = ((ux - 1)**2 + uy**2) / 2
        bose = (1 / np.expm1(y) + (sign < 0))[None, :]
        filled = expit(-e)[:, None] * expit(e[:, None] + sign * y[None, :])
        golden = (2 * pi / hbar * deformation**2 * hbar * q
                  / (2 * mass_density * v_sound) * overlap * bose)
        states = 2 * k_new / (4 * pi**2 * hbar * v_fermi * k * sin_a)
        term = k * dk / (2 * pi) * dq * states * golden * filled * change
        total += np.sum(np.where(allowed, term, 0.0))
    dissipation = 4 * total / (2 * kt)
    thermal = expit(e) * expit(-e) / kt
    current = 4 * qe * v_fermi / 2 * np.sum(k[:, 0] * dk / (2 * pi) * thermal)
    return dissipation / current**2


kf = fermi_k(density)
t_bg = bg_temperature(density)
z0 = t_bg / temperature
leading = 24 * zeta(4)

# Full-kinematics dissipation against the law and the Bloch integral
t_cold = 0.01 * t_bg
ratio_cold = direct_resistivity(density, t_cold) / low_t_law(density, t_cold)
assert abs(ratio_cold - 1) < 5e-3
direct_10 = direct_resistivity(density, temperature)
bloch_10 = prefactor(density) * bloch_integral(z0)
assert abs(direct_10 / bloch_10 - 1) < 5e-3
density_power = np.log2(direct_resistivity(2 * density, 2.0)
                        / direct_resistivity(density, 2.0))
assert abs(density_power + 1.5) < 0.01

# First correction of the Bloch integral
angular_c = (1 - bloch_integral(200.0) * 200.0**4 / leading) * 200.0**2
assert abs(angular_c / (10 * pi**2 / 7) - 1) < 5e-3

# Energy-coupled Boltzmann solution: leading coefficient and correction
res_100 = boltzmann(100.0)[0]
res_200, mesh, tau_200, separate_200 = boltzmann(200.0)
total_c100 = (1 - res_100 * 100.0**4 / leading) * 100.0**2
total_c200 = (1 - res_200 * 200.0**4 / leading) * 200.0**2
assert abs(res_200 * 200.0**4 / leading - 1) < 2e-3
assert abs(total_c100 / total_c200 - 1) < 0.03
assert res_200 < bloch_integral(200.0)
core = tau_200[np.abs(mesh) <= 5]
tau_spread = np.ptp(core) / core.mean()
assert tau_spread < 0.01
separate_ratio = separate_200 / res_200
assert separate_ratio < 0.95
exact_10 = boltzmann(z0)[0]
mesh_shift = abs(boltzmann(z0, 0.125, 40.0)[0] / exact_10 - 1)
assert mesh_shift < 1e-5

# Hot limit against elastic scattering from classical strain fluctuations
t_hot = 100 * t_bg
angle_sum = quad(lambda a: (1 + np.cos(a)) / 2 * (1 - np.cos(a)), -pi, pi)[0]
state_factor = 2 * pi / hbar * kf / (4 * pi**2 * hbar * v_fermi)
strain_power = deformation**2 * kb * t_hot / (mass_density * v_sound**2)
rate_to_rho = pi * hbar / (qe**2 * v_fermi * kf)
classical = rate_to_rho * state_factor * strain_power * angle_sum
hot = prefactor(density) * bloch_integral(t_bg / t_hot)
assert abs(hot / classical - 1) < 1e-3

# Thomas-Fermi screening and its sixth-power limit, for oxide touching the
# sheet and no nearby metal gate
dos = 2 * kf / (pi * hbar * v_fermi)
q_tf = qe**2 * dos / (2 * eps0 * kappa)
screen = q_tf / kf
limit6 = 720 * zeta(6) * (2 / screen)**2 / 1e5**6
assert abs(bloch_integral(1e5, screen) / limit6 - 1) < 2e-3
screen_ratio = bloch_integral(z0, screen) / bloch_integral(z0)


def local_power(function):
    up, down = function(z0 / 1.01), function(z0 * 1.01)
    return np.log(up / down) / (2 * np.log(1.01))


power_plain = local_power(lambda z: boltzmann(z)[0])
power_screened = local_power(lambda z: bloch_integral(z, screen))
assert 3.8 < power_plain < 4.0 < power_screened < 6.0

# Sizes of other neglected effects (rough typical inputs)
# The remote-phonon coupling is unscreened and takes the gap only as a factor
# exp(-2 q gap); full electrostatics of the gaps gives about 1.6 times as much.
mobility_imp = 0.5
rho_imp = 1 / (density * qe * mobility_imp)
path_imp = hbar * kf * mobility_imp / qe
q_thermal = kb * temperature / (hbar * v_sound)
so_energy, kappa_inf, gap = 0.020 * qe, 5.0, 0.3e-9


def remote_phonon_resistivity(t):
    u = so_energy / (kb * t)
    bose_product = 1 / (4 * np.sinh(u / 2)**2)

    def integrand(a):
        q = 2 * kf * np.sin(a / 2)
        coupling = (so_energy * qe**2 / (4 * eps0 * q)
                    * (1 / kappa_inf - 1 / kappa) * np.exp(-2 * q * gap))
        return coupling * (1 + np.cos(a)) / 2 * (1 - np.cos(a))
    angular = 2 * quad(integrand, 0, pi, epsabs=0)[0]
    return rate_to_rho * state_factor * angular * 2 * u * bose_product


phi = np.linspace(0, 2 * pi, 361)
kx = 4 * pi / (3 * lattice) + kf * np.cos(phi)
ky = kf * np.sin(phi)
band = np.abs(1 + 2 * np.cos(kx * lattice / 2)
              * np.exp(1j * np.sqrt(3) / 2 * ky * lattice))
warping = np.ptp(band) / band.mean()
field = density * qe / (eps0 * kappa)
breakdown, barrier, oxide_mass = 4e8, 2.0 * qe, 0.2 * const.m_e
tunnel = (4 * np.sqrt(2 * oxide_mass) * barrier**1.5
          / (3 * hbar * qe * field))
oxide = 10e-9
assert field * oxide * qe > barrier      # triangular barrier applies

law_10 = low_t_law(density, temperature)
boltz_10 = prefactor(density) * exact_10
print(f"density n = {density*1e-4:.2e} cm^-2")
print(f"deformation potential D = {deformation/qe:.1f} eV")
print(f"sound velocity = {v_sound/1e3:.1f} km/s")
print(f"Dirac velocity = {v_fermi/1e3:.0f} km/s")
print(f"lattice constant = {lattice*1e9:.3f} nm")
print(f"sheet mass density = {mass_density:.3e} kg/m^2")
print(f"Fermi wavenumber = {kf*1e-9:.4f} nm^-1")
print(f"Fermi energy = {hbar*v_fermi*kf/qe:.4f} eV")
print(f"T_BG = {t_bg:.1f} K; T = {temperature:.1f} K; z = {z0:.2f}")
print(f"resistivity prefactor = {prefactor(density):.2f} ohm")
print(f"4! zeta(4) = {leading:.4f}")
print(f"T^4 law at 10 K = {law_10*1e3:.4f} mohm per square")
print(f"Bloch integral at 10 K = {bloch_10*1e3:.4f} mohm per square")
print(f"full-kinematics value, 10 K = {direct_10*1e3:.4f} mohm per square")
print(f"Boltzmann solution, 10 K = {boltz_10*1e3:.4f} mohm per square")
print(f"mesh and window shift (relative) = {mesh_shift:.1e}")
mob = 1e4 / (density * qe * boltz_10)
print(f"LA-phonon-limited mobility, 10 K = {mob:.3e} cm2/Vs")
for t in (5.0, 10.0, 15.0, 20.0, 30.0):
    law = low_t_law(density, t)
    full = prefactor(density) * boltzmann(t_bg / t)[0]
    print(f"T = {t:4.1f} K: law {law*1e3:9.4f}, Boltzmann "
          f"{full*1e3:9.4f} mohm, ratio {full/law:.4f}")
print(f"full kinematics / law at 0.01 T_BG = {ratio_cold:.5f}")
print(f"density exponent at 2 K = {density_power:.4f}")
print(f"angular correction coefficient = {angular_c:.3f}")
print(f"total correction coefficient, z=100: {total_c100:.3f}")
print(f"total correction coefficient, z=200: {total_c200:.3f}")
print(f"relative spread of tau within 5 kT, z=200: {tau_spread:.2e}")
print(f"separate-energy / coupled resistivity, z=200: {separate_ratio:.4f}")
print(f"hot limit / classical strain result = {hot/classical:.6f}")
print(f"local T exponent at 10 K, unscreened (Boltzmann) = {power_plain:.3f}")
print(f"local T exponent at 10 K, screened (Bloch integral) = {power_screened:.3f}")
print(f"HfO2 static dielectric constant = {kappa:.0f}")
print(f"screening wavenumber = {q_tf*1e-9:.4f} nm^-1")
print(f"thermal phonon wavenumber kT/(hbar v_s) = {q_thermal*1e-9:.4f} nm^-1")
print(f"screened / unscreened resistivity at 10 K, no gap = {screen_ratio:.4f}")
print(f"impurity mobility (rough) = {mobility_imp*1e4:.0f} cm2/Vs")
print(f"impurity resistivity = {rho_imp:.2f} ohm per square")
print(f"thermal wavenumber x impurity path = {q_thermal*path_imp:.1f}")
print(f"remote phonon: {so_energy/qe*1e3:.0f} meV, gap {gap*1e9:.1f} nm, "
      f"kappa_inf {kappa_inf:.0f}")
print(f"unscreened remote-phonon estimate, 10 K = "
      f"{remote_phonon_resistivity(10.0)*1e3:.2e} mohm per square")
print(f"unscreened remote-phonon estimate, 300 K = "
      f"{remote_phonon_resistivity(300.0):.2f} ohm per square")
print(f"kT/E_F at 10 K = {kb*temperature/(hbar*v_fermi*kf):.2e}")
print(f"v_s/v_F = {v_sound/v_fermi:.3f}")
print(f"trigonal warping, full energy spread = {100*warping:.2f} percent")
print(f"gate field = {field*1e-8:.2f} MV/cm; rough breakdown "
      f"{breakdown*1e-8:.1f} MV/cm")
print(f"oxide {oxide*1e9:.0f} nm, barrier {barrier/qe:.1f} eV, mass "
      f"{oxide_mass/const.m_e:.1f} m_e")
print(f"tunnelling exponent = {tunnel:.1f}; factor = {np.exp(-tunnel):.1e}")
room = prefactor(density) * bloch_integral(t_bg / 300.0)
print(f"unscreened LA resistivity at 300 K = {room:.2f} ohm per square")
print(f"T^4 law / Bloch integral at 300 K = "
      f"{low_t_law(density, 300.0)/room:.1f}")
print("tests ok")
```

Running it gives:

```
density n = 3.00e+13 cm^-2
deformation potential D = 20.0 eV
sound velocity = 20.0 km/s
Dirac velocity = 1000 km/s
lattice constant = 0.246 nm
sheet mass density = 7.611e-07 kg/m^2
Fermi wavenumber = 0.9708 nm^-1
Fermi energy = 0.6390 eV
T_BG = 296.6 K; T = 10.0 K; z = 29.66
resistivity prefactor = 204.08 ohm
4! zeta(4) = 25.9758
T^4 law at 10 K = 6.8488 mohm per square
Bloch integral at 10 K = 6.7372 mohm per square
full-kinematics value, 10 K = 6.7360 mohm per square
Boltzmann solution, 10 K = 6.6169 mohm per square
mesh and window shift (relative) = 2.2e-10
LA-phonon-limited mobility, 10 K = 3.144e+07 cm2/Vs
T =  5.0 K: law    0.4280, Boltzmann    0.4244 mohm, ratio 0.9914
T = 10.0 K: law    6.8488, Boltzmann    6.6169 mohm, ratio 0.9661
T = 15.0 K: law   34.6719, Boltzmann   32.0858 mohm, ratio 0.9254
T = 20.0 K: law  109.5803, Boltzmann   95.4722 mohm, ratio 0.8713
T = 30.0 K: law  554.7504, Boltzmann  407.8029 mohm, ratio 0.7351
full kinematics / law at 0.01 T_BG = 0.99839
density exponent at 2 K = -1.4995
angular correction coefficient = 14.104
total correction coefficient, z=100: 30.247
total correction coefficient, z=200: 30.281
relative spread of tau within 5 kT, z=200: 1.18e-03
separate-energy / coupled resistivity, z=200: 0.6589
hot limit / classical strain result = 0.999996
local T exponent at 10 K, unscreened (Boltzmann) = 3.931
local T exponent at 10 K, screened (Bloch integral) = 5.031
HfO2 static dielectric constant = 20
screening wavenumber = 0.4248 nm^-1
thermal phonon wavenumber kT/(hbar v_s) = 0.0655 nm^-1
screened / unscreened resistivity at 10 K, no gap = 0.1735
impurity mobility (rough) = 5000 cm2/Vs
impurity resistivity = 41.61 ohm per square
thermal wavenumber x impurity path = 20.9
remote phonon: 20 meV, gap 0.3 nm, kappa_inf 5
unscreened remote-phonon estimate, 10 K = 1.78e-04 mohm per square
unscreened remote-phonon estimate, 300 K = 113.55 ohm per square
kT/E_F at 10 K = 1.35e-03
v_s/v_F = 0.020
trigonal warping, full energy spread = 6.90 percent
gate field = 2.71 MV/cm; rough breakdown 4.0 MV/cm
oxide 10 nm, barrier 2.0 eV, mass 0.2 m_e
tunnelling exponent = 31.8; factor = 1.5e-14
unscreened LA resistivity at 300 K = 38.93 ohm per square
T^4 law / Bloch integral at 300 K = 142.5
tests ok
```
